Transient NOE and ROE of a proton pair: distance and correlation time from build-up data

1. Model

A segment of a polystyrene chain in solution is modelled by two protons I and S at a fixed distance r, with dipolar constant b = μ₀ħγ²/(4πr³). Premises:

• The unit vector v joining them diffuses isotropically, with rank-2 correlation time τc.
• There is no scalar coupling. The shift difference allows S to be inverted separately and is otherwise dropped: both spins have Larmor frequency ω₀ and offset Ω from the carrier.
• The surroundings add a leakage rate λ_N to the longitudinal and λ_R to the transverse decay of each spin. They transfer nothing between I and S.
• A lock field of amplitude ω₁ gives an effective field ω_e = √(ω₁² + Ω²) along n = (sin θ, 0, cos θ), with tan θ = ω₁/Ω. No lock, θ = 0, gives the nuclear Overhauser effect (NOE, index N); θ = π/2 gives its rotating-frame form (ROE, index R).
• bτc ≪ 1 and ω_eτc ≪ 1; under the lock, ω_e far exceeds the relaxation rates. Second-order frequency shifts are dropped.

The unknowns are r, τc, λ_N and λ_R.

2. Rates

With dimensionless spin operators and C_m = √(4π/5) Y₂ₘ(v),

H/ħ = b[I·S − 3(I·v)(S·v)] = −√6 b Σ_m C_m* V_m,

V₀ = (3I_zS_z − I·S)/√6, V_±1 = ∓(I_zS_± + I_±S_z)/2, V_±2 = I_±S_±/2.

Different C_m are uncorrelated, and each has the autocorrelation exp(−|t|/τc)/5. Define j(ω) = τc/(1 + ω²τc²). In Redfield theory, relaxation adds −⟨ΓQ⟩ and a constant to d⟨Q⟩/dt, where

ΓQ = (b²/10) Σ_m j(mω₀) 12[V_m†, [V_m, Q]].  (1)

The lock leaves Γ unchanged because ω_eτc ≪ 1. The terms 12[V_m†, [V_m, Q]], summed over both signs of m, are:

m = 0: I_z → I_z − S_z, I_x → (5/2)I_x + 2S_x
m = ±1: I_z → 3I_z, I_x → (9/2)I_x + 3S_x
m = ±2: I_z → 6I_z + 6S_z, I_x → 3I_x

The coefficient of I gives the auto-relaxation rate ρ, that of S the cross-relaxation rate σ. With k = b²τc/10, u = (ω₀τc)² and the leakage added,

σ_N = (b²/10)[6j(2ω₀) − j(0)] = k(5 − 4u)/(1 + 4u),
σ_R = (b²/10)[2j(0) + 3j(ω₀)] = k(5 + 2u)/(1 + u),
ρ_N = k[1 + 3/(1 + u) + 6/(1 + 4u)] + λ_N,
ρ_R = k[5/2 + (9/2)/(1 + u) + 3/(1 + 4u)] + λ_R.  (2)

So σ_R > 0 for every u, while σ_N < 0 for u > 5/4.

Precession about n averages out the components normal to n. Projecting Γ on I_n = I_z cos θ + I_x sin θ and on S_n gives

σ(θ) = σ_N cos²θ + σ_R sin²θ,  (3)

and likewise for ρ. For u > 5/4, σ vanishes at the angle θ₀ with

tan²θ₀ = q = −σ_N/σ_R = (4u − 5)(1 + u)/[(1 + 4u)(5 + 2u)].  (4)

In the spin-diffusion limit u → ∞, q → 1/2 and θ₀ → 35.3°.

3. Build-up

Both spins start with polarization M along n. Subtract a run without inversion from a run with S inverted. The constant terms cancel, and the differences obey

dΔI/dt = −ρΔI − σΔS, dΔS/dt = −σΔI − ρΔS,

with ΔI(0) = 0 and ΔS(0) = −2M. The sum ΔI + ΔS decays at the rate ρ + σ, the difference at ρ − σ. The enhancement η = ΔI/M is therefore

η(t) = exp[−(ρ − σ)t] − exp[−(ρ + σ)t] = 2 exp(−ρt) sinh σt.  (5)

Its extremum lies at tanh σt = s, with s = σ/ρ, and equals

η* = 2s (1 − s)^[(1 − s)/(2s)] (1 + s)^[−(1 + s)/(2s)].

Without leakage, (2) gives:

u → 0, NOE and ROE: s = 1/2, η* = 0.385
u → ∞, ROE: s = 4/5, η* = 0.675
u → ∞, NOE: s → −1, η* → −1

4. Data

The readings are made up for the exercise, so the values inferred belong to the model. The protons resonate at ω₀/2π = 600 MHz in B₀ = 14.09 T, which fixes γ = ω₀/B₀. The lock has ω₁/2π = 5 kHz. Each curve is read twice, η₁ = η(t) and η₂ = η(2t):

NOE: t = 400 ms, η₁ = −0.308, η₂ = −0.410
ROE: t = 200 ms, η₁ = 0.306, η₂ = 0.374

The four readings have independent standard errors ε = 0.001; times and fields are taken as error-free. A separate scan of the tilt finds no transfer at θ = 34.3° ± 0.2°.

Task: find the four unknowns and their errors from the four readings, then test them against the scan.

5. Inversion

Step 1: rates. Put y = η₁²/η₂ and p = η₂/η₁. By (5), y = tanh σt and p = 2 exp(−ρt) cosh σt, so

σ = (artanh y)/t, ρ = −ln[(p² − η₁²)/4]/(2t).  (6)

This gives σ_N = -0.589 s⁻¹, ρ_N = 1.087 s⁻¹, σ_R = 1.279 s⁻¹ and ρ_R = 2.624 s⁻¹.

Step 2: correlation time. The ratio q = 0.4606 contains neither r nor the leakage. Equation (4) becomes

4(1 − 2q)u² − (1 + 22q)u − 5(1 + q) = 0.

For 0 < q < 1/2 the first and last coefficients have opposite signs, so there is one positive root:

u = {1 + 22q + √[(1 + 22q)² + 80(1 − 2q)(1 + q)]}/[8(1 − 2q)].  (7)

Here u = 36.0, on the spin-diffusion side of 5/4, and τc = √u/ω₀ = 1.59 ns.

Step 3: distance. In turn, k = σ_R(1 + u)/(5 + 2u) = 0.615 s⁻¹, b = √(10k/τc) = 6.22 × 10⁴ s⁻¹ and r = [μ₀ħγ²/(4πb)]^(1/3) = 230 pm.

Step 4: leakage. Subtract the dipolar parts of ρ in (2), 0.690 s⁻¹ and 1.62 s⁻¹, from ρ_N and ρ_R to get λ_N and λ_R.

6. Propagation of errors

Work to first order. Differentiating (6),

dσ = y(2dη₁/η₁ − dη₂/η₂)/[t(1 − y²)],
dρ = [(p² + η₁²)dη₁ − p dη₂]/[tη₁(p² − η₁²)].  (8)

Independent errors add in quadrature, so σ has the relative error

w = ε y √(4/η₁² + 1/η₂²)/[(1 − y²) artanh y].

Thus w_N = 0.72% and w_R = 0.74%. They come from different readings, so q has the relative error w_q = √(w_N² + w_R²) = 1.03%.

By (2), each cross rate varies as d ln|σ| = −6 d ln r + a d ln τc, with

a_N = 1 + 48u/[(4u − 5)(4u + 1)] = 1.086,
a_R = 1 − 6u/[(5 + 2u)(1 + u)] = 0.924.

Put g = a_N − a_R = 0.162 and solve the two linear equations:

d ln τc = (d ln|σ_N| − d ln σ_R)/g,
d ln r = (a_R d ln|σ_N| − a_N d ln σ_R)/(6g),
d ln k = [(1 − a_R) d ln|σ_N| + (a_N − 1) d ln σ_R]/g.  (9)

The last line uses k ∝ τc/r⁶. The standard errors follow:

δτc/τc = w_q/g = 6.4%,
δr/r = √(a_R²w_N² + a_N²w_R²)/(6g) = 1.1%,
δk/k = √[(1 − a_R)²w_N² + (a_N − 1)²w_R²]/g = 0.52%.

The errors of τc and r have the correlation coefficient

(a_R w_N² + a_N w_R²)/[w_q √(a_R²w_N² + a_N²w_R²)] = 0.997.

The admissible pairs (τc, r) therefore lie in a narrow band along τc/r⁶ = constant.

For the leakage, ρ and σ of one curve share their readings. Express dλ through the four dη by (2), (8) and (9), then add the four coefficients in quadrature and multiply by ε. The results are

τc = 1.59 ± 0.10 ns,
r = 229.9 ± 2.5 pm,
λ_N = 0.397 ± 0.018 s⁻¹,
λ_R = 1.000 ± 0.011 s⁻¹.

Both leakage rates exceed five standard errors, so the readings exclude an isolated pair.

7. Checks and reach

Null angle. Equation (4) gives δθ₀ = (w_q/4) sin 2θ₀ in radians, and predicts θ₀ = 34.16° ± 0.14°. The scan agrees within the combined standard error. It lies more than four of its own standard errors below the limit 35.3°, so it too detects a finite u.

Premises. The inferred values give bτc = 9.9 × 10⁻⁵, ω_eτc = 8.9 × 10⁻⁵ at θ₀, and ρ_R/ω₁ = 8.4 × 10⁻⁵. All three are small, as required.

Slower motion. As u → ∞, σ_N → −k, σ_R → 2k and g → 6/u. Both weights in d ln k tend to 1/2, so k stays well determined, while δτc/τc grows as w_q u/6. At the present w_q, the upper error limit q(1 + w_q) reaches 1/2 when ω₀τc = 17.1, that is, τc = 4.5 ns. There (7) diverges at that limit. For slower motion the two cross rates fix τc/r⁶ but, within one standard error, set no upper bound on τc or r.